**Density-of-states mass and conductivity mass of ellipsoidal valleys**

For $g$ equivalent parabolic valleys with principal masses $m_1,m_2,m_3$, the density of states is $D(E)=(\sqrt2/\pi^2)\,m_d^{3/2}\sqrt E$ with $m_d=g^{2/3}(m_1m_2m_3)^{1/3}$ (atomic units, spin included), while an equally populated cubic set with scalar relaxation time $\tau$ conducts as $\sigma=n\tau/m_c$ with $3/m_c=\sum_i1/m_i$. Here $N(E)$ is the number of states per volume below $E$, $n$ the carrier density, $N_c=2(m_dkT/2\pi)^{3/2}$ and $W$ the inverse-mass tensor of a valley. The program asserts the formula for $N$ against lattice-point counting and angular quadrature, and the formula for $D$ against finite differences of the quadrature, for a rotated triaxial valley. It asserts $n$ and the conductivity tensor against $k$-grid sums with finite-difference velocities for one, six, eight and shifted valleys under Boltzmann occupation, and for six valleys also under Fermi–Dirac occupation and with $\tau\propto E$. It further asserts the isotropy of $W$ averaged over the 48 cubic operations, the inequality between geometric and harmonic means on random masses, the sensitivities to $m_l$, and the first-order correction for a cosine band. With rough silicon inputs $g=6$, $m_l\approx0.92$, $m_t\approx0.19$ the output shows $m_d=1.06$, $m_c=0.26$ (in $m_e$) and $N_c=2.74\times10^{-5}$ Å$^{-3}$ at 300 K, and rounding of the inputs spreads $m_d$ from 1.04 to 1.08, which moves $N_c\propto m_d^{3/2}$ by about $\pm3\%$ of its value.

## Check in Python

```python
# Result under test (atomic units, spin factor 2 outside the mass):
# g equivalent parabolic valleys E = q.W.q/2, eigenvalues of W = 1/m1, 1/m2, 1/m3, give
#   D(E) = sqrt(2)/pi^2 md^(3/2) sqrt(E),  N(E) = (2 md E)^(3/2)/(3 pi^2),
#   Nc = 2 (md kT/2pi)^(3/2),  md = g^(2/3) (m1 m2 m3)^(1/3).
# With a scalar relaxation time tau, sigma = n tau <W>; for an equally populated
# cubic set of valleys <W> = 1/mc with 1/mc = (1/m1 + 1/m2 + 1/m3)/3.
# D: states per energy and volume; N: states per volume below E; Nc: effective
# density of states; n: carrier density. Numbers: eV, angstrom, masses in m_e.
# Silicon inputs ml ~ 0.92, mt ~ 0.19 are rough measured values; others are round.
import itertools
import numpy as np
from scipy import constants as sc
from scipy.integrate import quad
from scipy.special import expit
from scipy.spatial.transform import Rotation

pi = np.pi
HA = sc.physical_constants['Hartree energy in eV'][0]
A0 = sc.physical_constants['Bohr radius'][0] * 1e10
C = sc.hbar**2 / (2 * sc.m_e * sc.e) * 1e20      # hbar^2/2m_e in eV A^2
T = 300.0
kT = sc.k * T / sc.e

# ---- derived formulas, evaluated in atomic units and converted ----
def dos_mass(g, m): return g**(2 / 3) * np.prod(m)**(1 / 3)
def cond_mass(m): return 3 / np.sum(1 / np.asarray(m, float))
def N_formula(E, md): return (2 * md * E / HA)**1.5 / (3 * pi**2) / A0**3
def D_formula(E, md): return np.sqrt(2) / pi**2 * md**1.5 * np.sqrt(E / HA) / (HA * A0**3)
def Nc_formula(md, kt=kT): return 2 * (md * kt / HA / (2 * pi))**1.5 / A0**3
def close(a, b, tol): return np.max(np.abs(np.asarray(a) - b)) <= tol * np.max(np.abs(b))

# ---- definitions evaluated numerically ----
def band(k, valleys):
    """Lowest of the valley paraboloids (centre, W, shift) on the grid k x k x k."""
    E = np.full((k.size,) * 3, np.inf)
    for k0, W, shift in valleys:
        x = (k - k0[0])[:, None, None]
        y = (k - k0[1])[None, :, None]
        z = (k - k0[2])[None, None, :]
        exy = W[0, 0] * x * x + W[1, 1] * y * y + 2 * W[0, 1] * x * y
        ez = W[2, 2] * z * z + 2 * (W[0, 2] * x + W[1, 2] * y) * z
        np.minimum(E, C * (exy + ez) + shift, out=E)
    return E

h = 0.02
kgrid = np.arange(-70, 71) * h
cell = 2 * h**3 / (2 * pi)**3

def prepare(valleys):
    E = band(kgrid, valleys)
    V = np.array([d.ravel() for d in np.gradient(E, h, edge_order=2)])
    return E.ravel(), V

def transport(V, f, weight):
    """n = sum f ; tensor = sum v v weight / n, in 1/m_e."""
    n = cell * f.sum()
    return n, cell * ((V * weight) @ V.T) / (2 * C * n)

def boltzmann(valleys):
    E, V = prepare(valleys)
    f = np.exp(-E / kT)
    return transport(V, f, f / kT)

def N_angular(E, W):
    """States below E in one valley: solid-angle quadrature of kmax^3/3 in unscaled k."""
    c, w = np.polynomial.legendre.leggauss(200)
    ph = np.arange(200) * 2 * pi / 200
    s = np.sqrt(1 - c * c)[:, None]
    u = np.array([s * np.cos(ph), s * np.sin(ph), c[:, None] + 0 * ph])
    kmax = np.sqrt(E / (C * np.einsum('iab,ij,jab->ab', u, W, u)))
    return 2 / (2 * pi)**3 * np.sum(w[:, None] * kmax**3 / 3) * 2 * pi / 200

def axial(n, m_l, m_t):
    n = np.asarray(n, float) / np.linalg.norm(n)
    return np.eye(3) / m_t + (1 / m_l - 1 / m_t) * np.outer(n, n)

# ---- one rotated triaxial valley ----
m3 = np.array([0.2, 0.5, 1.0])
R = Rotation.from_euler('zyx', [0.3, 0.7, 1.1]).as_matrix()
W3 = R @ np.diag(1 / m3) @ R.T
E0, dE = 0.1, 1e-4
hf = 0.0025
kf = np.arange(-70, 71) * hf
count = np.count_nonzero(band(kf, [((0.0007, 0.0011, -0.0004), W3, 0.0)]) < E0)
N_count = count * 2 * hf**3 / (2 * pi)**3
# lattice-point counting with about 4e5 points fluctuates near the 1e-3 level
assert close(N_count, N_formula(E0, dos_mass(1, m3)), 3e-3)
for E in (0.01, 0.1, 0.4):
    assert close(N_angular(E, W3), N_formula(E, dos_mass(1, m3)), 1e-9)
    Dfd = (N_angular(E + dE, W3) - N_angular(E - dE, W3)) / (2 * dE)
    assert close(Dfd, D_formula(E, dos_mass(1, m3)), 1e-5)   # O((dE/E)^2/24)
n1, G1 = boltzmann([((0, 0, 0), W3, 0.0)])
assert close(n1, Nc_formula(dos_mass(1, m3)), 1e-7) and close(G1, W3, 1e-7)
assert abs(G1[0, 1]) > 0.05 or abs(G1[0, 2]) > 0.05          # not isotropic alone

# ---- average over the 48 cubic operations ----
ops = [np.diag(s) @ np.eye(3)[list(p)] for p in itertools.permutations(range(3))
       for s in itertools.product((1.0, -1.0), repeat=3)]
assert close(np.mean([O @ W3 @ O.T for O in ops], axis=0), np.eye(3) / cond_mass(m3), 1e-12)

# ---- eight oblique <111> valleys, round masses ----
m8 = [0.8, 0.2, 0.2]
n8, G8 = boltzmann([(0.6 * np.array(s), axial(s, 0.8, 0.2), 0.0)
                    for s in itertools.product((1.0, -1.0), repeat=3)])
assert close(n8, Nc_formula(dos_mass(8, m8)), 1e-7)
assert close(G8, np.eye(3) / cond_mass(m8), 1e-7)

# ---- six <100> valleys, rough silicon masses ----
g, ml, mt, k0 = 6, 0.92, 0.19, 1.0
mSi = [ml, mt, mt]
md, mc, mg = dos_mass(g, mSi), cond_mass(mSi), dos_mass(1, mSi)
axes = [s * e for e in np.eye(3) for s in (1.0, -1.0)]
E6, V6 = prepare([(k0 * a, axial(a, ml, mt), 0.0) for a in axes])
fB = np.exp(-E6 / kT)
n6, G6 = transport(V6, fB, fB / kT)
md_grid = 4 * pi * C / kT * (n6 / 2)**(2 / 3)
assert close(md_grid, md, 1e-7) and close(G6, np.eye(3) / mc, 1e-7)
assert close(quad(lambda u: 2 * u * D_formula(u * u, md) * np.exp(-u * u / kT), 0, 1.5,
                  epsabs=0, epsrel=1e-11)[0], Nc_formula(md), 1e-8)
_, Gtau = transport(V6, fB, fB * E6 / kT**2)                 # tau = tau0 E/kT
assert close(Gtau, 2.5 * np.eye(3) / mc, 1e-7)
mu = 0.02
fF = expit((mu - E6) / kT)
nF, GF = transport(V6, fF, fF * (1 - fF) / kT)
nF_dos = quad(lambda u: 2 * u * D_formula(u * u, md) * expit((mu - u * u) / kT), 0, 1.5,
              epsabs=0, epsrel=1e-11)[0]
# complex poles of the Fermi function limit the grid sum to roughly 1e-4
assert close(nF, nF_dos, 5e-4) and close(GF, np.eye(3) / mc, 5e-4)
N6 = sum(N_angular(E0, axial(a, ml, mt)) for a in axes)
assert close(N6, N_formula(E0, md), 1e-9)
assert round(md_grid, 2) == 1.06 and round(1 / G6[0, 0], 2) == 0.26

# ---- four valleys raised by Delta ----
Delta = 0.05
nS, GS = boltzmann([(k0 * a, axial(a, ml, mt), 0.0 if a[0] else Delta) for a in axes])
w = np.exp(-Delta / kT)
Wxx = (2 / ml + 4 * w / mt) / (2 + 4 * w)
Wyy = (2 / mt + 2 * w / ml + 2 * w / mt) / (2 + 4 * w)
assert close(nS / n6, (2 + 4 * w) / 6, 1e-7) and close(GS, np.diag([Wxx, Wyy, Wyy]), 1e-7)

# ---- geometric mean >= harmonic mean; logarithmic sensitivities ----
for m in np.random.default_rng(1).uniform(0.01, 3, (2000, 3)):
    assert dos_mass(1, m) >= cond_mass(m)
e = 1e-4
s_d = (2 / 3) * np.log(N_angular(E0, axial((1, 0, 0), ml * (1 + e), mt)) /
                       N_angular(E0, axial((1, 0, 0), ml * (1 - e), mt))) / (2 * e)
s_c = np.log(cond_mass([ml * (1 + e), mt, mt]) / cond_mass([ml * (1 - e), mt, mt])) / (2 * e)
assert close(s_d, 1 / 3, 1e-6) and close(s_c, mc / (3 * ml), 1e-6)

# ---- non-parabolic cosine band, zone quadrature ----
a_lat = 3.0
t = 2 * C / (m3 * a_lat**2)
def cosine_excess(kt):
    th = np.arange(2000) * 2 * pi / 2000
    n = 2 / a_lat**3 * np.prod([np.mean(np.exp(-ti * (1 - np.cos(th)) / kt)) for ti in t])
    return n / Nc_formula(dos_mass(1, m3), kt) - 1
for kt, tol in ((kT, 0.03), (kT / 10, 0.003)):               # next order is linear in kT/t
    assert close(cosine_excess(kt), np.sum(kt / (8 * t)), tol)

def p(label, x, unit='', fmt='.4f'): print(f'{label}: {x:{fmt}} {unit}'.rstrip())
p('hbar^2/2m_e', C, 'eV A^2'); p('T', T, 'K', '.0f'); p('kT', kT, 'eV', '.6f')
print(f'inputs (rough): g = {g}, ml = {ml} m_e, mt = {mt} m_e; valley centre {k0} 1/A')
p('ml mt^2', ml * mt**2, 'm_e^3', '.6f'); p('geometric mean', mg, 'm_e')
p('g^(2/3)', g**(2 / 3)); p('md formula', md, 'm_e'); p('md from grid sum', md_grid, 'm_e')
p('1/ml', 1 / ml, '1/m_e'); p('1/mt', 1 / mt, '1/m_e'); p('1/ml + 2/mt', 1 / ml + 2 / mt, '1/m_e')
p('mc formula', mc, 'm_e'); p('mc from grid sum', 1 / G6[0, 0], 'm_e')
p('md/mc', md / mc); p('geometric/harmonic', mg / mc)
lo, hi = [ml - 0.005, mt - 0.005, mt - 0.005], [ml + 0.005, mt + 0.005, mt + 0.005]
print(f'inputs +-0.005: md {dos_mass(g, lo):.3f} to {dos_mass(g, hi):.3f} m_e')
print(f'inputs +-0.005: mc {cond_mass(lo):.3f} to {cond_mass(hi):.3f} m_e')
print(f'ml = 1.0 instead: md {dos_mass(g, [1, mt, mt]):.3f}, mc {cond_mass([1, mt, mt]):.3f} m_e')
p('dln md/dln ml', s_d); p('dln mc/dln ml', s_c)
p('E', E0, 'eV', '.2f')
p('long semi-axis', np.sqrt(ml * E0 / C), '1/A'); p('short semi-axis', np.sqrt(mt * E0 / C), '1/A')
p('N(E) formula', N_formula(E0, md), '1/A^3', '.4e'); p('N(E) quadrature', N6, '1/A^3', '.4e')
p('D(E)', D_formula(E0, md), '1/(eV A^3)', '.4e')
p('Nc formula', Nc_formula(md), '1/A^3', '.4e'); p('Nc grid sum', n6, '1/A^3', '.4e')
p('Nc', Nc_formula(md) * 1e24, '1/cm^3', '.3e')
p('Nc with mc by mistake', Nc_formula(mc), '1/A^3', '.4e'); p('(md/mc)^(3/2)', (md / mc)**1.5)
p('tau ~ E: <tau>/tau0 from grid', Gtau[0, 0] * mc)
print(f'Fermi-Dirac mu = {mu} eV: n grid {nF:.4e}, n from D {nF_dos:.4e} 1/A^3')
p('Fermi-Dirac mc from grid', 1 / GF[0, 0], 'm_e')
p('Delta', Delta, 'eV', '.2f'); p('w = exp(-Delta/kT)', w); p('n ratio, shifted', nS / n6)
p('shifted mass along x', 1 / GS[0, 0], 'm_e'); p('shifted mass along y, z', 1 / GS[1, 1], 'm_e')
print(f'triaxial masses {m3[0]}, {m3[1]}, {m3[2]} m_e: k points below E = {count}')
print(f'triaxial N(E): count {N_count:.4e}, formula {N_formula(E0, dos_mass(1, m3)):.4e} 1/A^3')
print(f'triaxial means: geometric {dos_mass(1, m3):.4f}, harmonic {cond_mass(m3):.4f} m_e')
print(f'8 <111> valleys, 0.8/0.2 m_e: md {4 * pi * C / kT * (n8 / 2)**(2 / 3):.4f}, '
      f'mc {1 / G8[0, 0]:.4f} m_e')
print(f'cosine band a = {a_lat} A: Nc excess {cosine_excess(kT):.5f}, '
      f'estimate {np.sum(kT / (8 * t)):.5f}')
print('all tests passed')
```

Output:

```
hbar^2/2m_e: 3.8100 eV A^2
T: 300 K
kT: 0.025852 eV
inputs (rough): g = 6, ml = 0.92 m_e, mt = 0.19 m_e; valley centre 1.0 1/A
ml mt^2: 0.033212 m_e^3
geometric mean: 0.3214 m_e
g^(2/3): 3.3019
md formula: 1.0614 m_e
md from grid sum: 1.0614 m_e
1/ml: 1.0870 1/m_e
1/mt: 5.2632 1/m_e
1/ml + 2/mt: 11.6133 1/m_e
mc formula: 0.2583 m_e
mc from grid sum: 0.2583 m_e
md/mc: 4.1087
geometric/harmonic: 1.2443
inputs +-0.005: md 1.041 to 1.082 m_e
inputs +-0.005: mc 0.252 to 0.265 m_e
ml = 1.0 instead: md 1.091, mc 0.260 m_e
dln md/dln ml: 0.3333
dln mc/dln ml: 0.0936
E: 0.10 eV
long semi-axis: 0.1554 1/A
short semi-axis: 0.0706 1/A
N(E) formula: 1.5703e-04 1/A^3
N(E) quadrature: 1.5703e-04 1/A^3
D(E): 2.3555e-03 1/(eV A^3)
Nc formula: 2.7439e-05 1/A^3
Nc grid sum: 2.7439e-05 1/A^3
Nc: 2.744e+19 1/cm^3
Nc with mc by mistake: 3.2947e-06 1/A^3
(md/mc)^(3/2): 8.3282
tau ~ E: <tau>/tau0 from grid: 2.5000
Fermi-Dirac mu = 0.02 eV: n grid 3.7168e-05, n from D 3.7167e-05 1/A^3
Fermi-Dirac mc from grid: 0.2583 m_e
Delta: 0.05 eV
w = exp(-Delta/kT): 0.1446
n ratio, shifted: 0.4297
shifted mass along x: 0.4942 m_e
shifted mass along y, z: 0.2086 m_e
triaxial masses 0.2, 0.5, 1.0 m_e: k points below E = 360467
triaxial N(E): count 4.5413e-05, formula 4.5415e-05 1/A^3
triaxial means: geometric 0.4642, harmonic 0.3750 m_e
8 <111> valleys, 0.8/0.2 m_e: md 1.2699, mc 0.2667 m_e
cosine band a = 3.0 A: Nc excess 0.00659, estimate 0.00649
all tests passed
```
